# Scalar relativity and the bonds of CuH, AgH and AuH

## Problem

CuH, AgH and AuH have closed-shell ${}^1\Sigma^+$ states. Describe each with Kohn–Sham theory and the PBE functional, once with the non-relativistic one-electron Hamiltonian (NR) and once with a scalar-relativistic one (SR), in the same Gaussian basis.

1. Derive the SR Hamiltonian from the Dirac equation. Find its limit for $c\to\infty$ and its leading correction, and check it on the 1s level of one-electron gold.
2. Reduce the Kohn–Sham problem of a linear closed-shell molecule to functions of two coordinates.
3. Optimise the three molecules with both Hamiltonians. Show that relativity makes AuH shorter and stiffer than AgH.
4. "The contraction" may mean the shrinking of the metal valence s orbital or the shortening of the bond. Decide how far the calculation permits one to call the first the cause of the second.

Atomic units are used in the derivations ($\hbar=m_e=e=1$), and nuclei are points. "Stiffer" means a larger force constant $k=E''(r)$ at the equilibrium distance $r$; it says nothing about the dissociation energy.

## Solution

### 1. The scalar-relativistic Hamiltonian

With the rest energy subtracted, the Dirac equation for an electron in the potential $V$ is

$$V\phi+c\,\boldsymbol\sigma\!\cdot\!\mathbf p\,\chi=E\phi,\qquad c\,\boldsymbol\sigma\!\cdot\!\mathbf p\,\phi+(V-2c^2)\chi=E\chi .$$

Write the small component as $\chi=\boldsymbol\sigma\!\cdot\!\mathbf p\,\eta/(2c)$. Since $(\boldsymbol\sigma\!\cdot\!\mathbf p)^2=p^2=2T$, the first equation becomes $V\phi+T\eta=E\phi$. Multiplying the second from the left by $\boldsymbol\sigma\!\cdot\!\mathbf p/(2c)$ gives

$$T\phi+\left[\frac{(\boldsymbol\sigma\!\cdot\!\mathbf p)V(\boldsymbol\sigma\!\cdot\!\mathbf p)}{4c^2}-T\right]\eta=E\,\frac{T}{2c^2}\,\eta .$$

The product rule for Pauli matrices separates the spin:

$$(\boldsymbol\sigma\!\cdot\!\mathbf p)V(\boldsymbol\sigma\!\cdot\!\mathbf p)=\mathbf p\!\cdot\!V\mathbf p+\boldsymbol\sigma\!\cdot\!(\nabla V\times\mathbf p).$$

The last term is the spin–orbit coupling. Dropping it defines the scalar theory. For a central potential it equals $(V'/r)\,\boldsymbol\sigma\!\cdot\!\mathbf L$ and vanishes on s functions, so the scalar theory must still give the Dirac energy of a 1s level.

Expand $\phi$ and $\eta$ in one basis with coefficient matrices $A$ and $B$. Let $S$ be the overlap matrix and $W$ the matrix of $\mathbf p\cdot V\mathbf p$; from here $T$ and $V$ also denote matrices. Then

$$VA+TB=SAE,\qquad TA+\left(\frac{W}{4c^2}-T\right)B=\frac{T}{2c^2}BE .$$

Keep the electronic (positive-energy) solutions. There are as many as basis functions, so $B=XA$ defines a matrix $X$. Insert this and add $X^T$ times the second equation to the first:

$$LA=\tilde SAE,\qquad \tilde S=S+\frac{X^TTX}{2c^2},$$

$$L=V+TX+X^TT-X^TTX+\frac{X^TWX}{4c^2}.$$

The metric $\tilde S$ contains the norm of the small component. To return to the ordinary metric, set $A=RC$ and require $R^T\tilde SR=S$. With $M=S^{-1/2}\tilde SS^{-1/2}$, the choice $R=S^{-1/2}M^{-1/2}S^{1/2}$ satisfies this, because

$$R^T\tilde SR=S^{1/2}M^{-1/2}\,M\,M^{-1/2}S^{1/2}=S .$$

The SR Hamiltonian is therefore $h_{SR}=R^TLR$, with $h_{SR}C=SCE$. In the molecules, $X$ is found with $V$ equal to the nuclear attraction. The electron repulsion and the functional are added in their non-relativistic form, which is an approximation.

**Limits.** For $c\to\infty$ the second matrix equation gives $T(A-B)=0$, hence $X=1$, $\tilde S=S$ and $L=V+T$. This is $h_{NR}$.

For the leading correction use operators, with $S=1$, and put $X=1+x$ with $x$ of order $c^{-2}$. The terms of $L$ linear in $x$ cancel:

$$Tx+x^TT-(x^TT+Tx)=0 .$$

So $L=T+V+W/4c^2$, while $\tilde S=1+T/2c^2$ gives $R=1-T/4c^2$. Multiplying out to order $c^{-2}$,

$$h_{SR}=T+V+\frac{1}{4c^2}\left[W-TV-VT-2T^2\right].$$

Now $2T^2=p^4/2$. The double commutator $p^2V-2\,\mathbf p\!\cdot\!V\mathbf p+Vp^2=-\nabla^2V$ gives $W-TV-VT=\tfrac12\nabla^2V$. Therefore

$$h_{SR}-h_{NR}=-\frac{p^4}{8c^2}+\frac{\nabla^2V}{8c^2}+O(c^{-4}).$$

The first term lowers the kinetic energy of fast electrons. The second is the Darwin term, which is repulsive at a point nucleus. Gold is too heavy for this expansion to be trusted quantitatively, so the full matrix expression is used.

**Check.** For one electron at $Z=79$ the NR basis result is $-3120.49$ hartree, against $-Z^2/2=-3120.50$ hartree. The SR result is $-3432.82$ hartree, and the Dirac formula

$$E_{1s}=c^2\left[\sqrt{1-Z^2/c^2}-1\right]$$

gives $-3434.59$ hartree. The deviation of about 1.8 hartree is 0.05 % of the level, within the tested tolerance of 0.1 %. It is basis error at the nucleus: continuing the s series by four and by eight tighter functions reduces it to 0.10 and 0.007 hartree. Relativity lowers the level by 312 hartree in this basis (314 hartree exactly), or 10 % of its NR value.

### 2. The molecule in two coordinates

Let the bond lie along $z$, let $s$ be the distance from the axis and $\varphi$ the azimuth. Orbitals with axial angular momentum $m>0$ come in degenerate pairs $f(s,z)\cos m\varphi$ and $f(s,z)\sin m\varphi$. In a closed shell both are doubly occupied, and their density is

$$2f^2(\cos^2m\varphi+\sin^2m\varphi)=2f^2 .$$

For $m=0$ it is $2f^2$ as well. The total density $\rho$ thus depends on $s$ and $z$ alone, and it suffices to store the cosine partner.

Let $\varepsilon$ be the exchange–correlation energy per electron and $\gamma=|\nabla\rho|^2$. Varying $E_{xc}=\int\rho\,\varepsilon(\rho,\gamma)\,d^3r$ and using $\delta\gamma=2\nabla\rho\cdot\nabla\delta\rho$ gives the matrix elements

$$V^{xc}_{\mu\nu}=\int\left[\frac{\partial(\rho\varepsilon)}{\partial\rho}\chi_\mu\chi_\nu+2\frac{\partial(\rho\varepsilon)}{\partial\gamma}\nabla\rho\cdot\nabla(\chi_\mu\chi_\nu)\right]d^3r .$$

For $\chi_\mu=f_\mu\cos m\varphi$ the gradient of $\cos^2m\varphi$ points along $\varphi$, where $\nabla\rho$ has no component. The factor $\cos^2m\varphi$ can therefore be taken out of the bracket. Its azimuthal integral is $2\pi$ for $m=0$ and $\pi$ for $m>0$, and what remains is an integral over the half-plane.

Let $D_m$ be the density matrix of the cosine functions, including spin, with $g_0=1$ and $g_m=2$ for $m>0$. The energy at distance $R$ is

$$E=\sum_mg_m\,\mathrm{tr}(D_mh_m)+E_J+E_{xc}+\frac{Z}{R}.$$

For AuH the 40 electron pairs fill 14 orbitals with $m=0$ and 8, 4 and 1 degenerate pairs with $m=1,2,3$: $14+2(8+4+1)=40$.

The Coulomb energy $E_J=\tfrac12(\rho|\rho)$ is evaluated with a fitted density $\tilde\rho$, where $(a|b)$ is the Coulomb interaction of two charge distributions. The fit minimises $(\rho-\tilde\rho|\rho-\tilde\rho)$ in a linear space, so the residual is orthogonal to $\tilde\rho$: $(\rho-\tilde\rho|\tilde\rho)=0$. Hence

$$\tfrac12(\tilde\rho|\tilde\rho)=\tfrac12(\rho|\rho)-\tfrac12(\rho-\tilde\rho|\rho-\tilde\rho).$$

The error is quadratic in the misfit and makes the energy too low.

This reduction was tested on AuH against a three-dimensional integration with unfitted repulsion, in a deliberately thinned basis. The Coulomb energy is too low by $4.1\times10^{-5}$ hartree at 1.50 Å and $4.7\times10^{-5}$ hartree at 1.80 Å, with the sign just derived. The largest total deviation is $9\times10^{-4}$ hartree, nearly all of it in $E_{xc}$ and equal at both distances to the digits given. It therefore drops out of the energy difference between 1.50 and 1.80 Å, which is 0.115267 hartree here and 0.115274 hartree in the reference. The difference itself has no chemical meaning in so poor a basis.

### 3. Distances and force constants

The production basis consists of uncontracted s, p, d and f Gaussians on the metal and s and p Gaussians on hydrogen. Leaving it uncontracted avoids favouring either Hamiltonian through precomputed atomic orbitals, although at the tight end it is less complete for SR than for NR, as the 1s errors of section 1 show.

Around each minimum, five energies at equal spacing $d$ determine a quartic $P(x)$, with $x=(R-R_0)/d$. Its stationary point $P'(x_0)=0$ and curvature give

$$r=R_0+x_0d,\qquad k=\frac{P''(x_0)}{d^2},\qquad \tilde\nu=\frac{1}{2\pi c}\sqrt{\frac{k}{\mu}} .$$

Here $\mu$ is the reduced mass from standard atomic masses, and in $\tilde\nu$ all quantities are in ordinary units. The results are:

| | $r$ NR (Å) | $r$ SR (Å) | $k$ NR (N/m) | $k$ SR (N/m) |
|---|---|---|---|---|
| CuH | 1.477 | 1.456 | 215.5 | 231.3 |
| AgH | 1.689 | 1.620 | 150.2 | 182.8 |
| AuH | 1.737 | 1.538 | 151.2 | 297.5 |

The last digits are kept for the arithmetic below and are no claim about accuracy. With a scalar-relativistic small-core pseudopotential and the def2-TZVPP basis, PBE gives 1.537 Å and 297 N/m for AuH but 1.606 Å and 189 N/m for AgH. The SR values may thus move by about 0.015 Å and 6 N/m with the basis and the treatment of the core, and the SR gaps between AuH and AgH become −0.069 Å and 109 N/m, with the same signs as below. The NR and CuH entries refer to the one basis used here.

With the SR Hamiltonian AuH is 0.081 Å shorter than AgH, and its force constant is larger by 115 N/m. With the NR Hamiltonian AuH is 0.048 Å *longer*, and the force constants differ by 1 N/m, too little to rank the two molecules. Since the functional and the basis are unchanged, the reversal of the lengths and nearly all of the difference in stiffness come from the change of Hamiltonian.

To see this as a sum, let $\delta r=r_{SR}-r_{NR}$ for each molecule. Subtracting the two columns gives

$$(r_{AuH}-r_{AgH})_{SR}=(r_{AuH}-r_{AgH})_{NR}+\delta r_{AuH}-\delta r_{AgH}.$$

In Å, the right-hand side is

$$0.048+(-0.198)-(-0.069)=-0.081 .$$

The same identity for $k$, in N/m, reads $1.0+146.2-32.7=114.5$, which agrees with the directly computed 114.6 within rounding. Silver is relativistic too, and the comparison depends on the difference of two shifts. Had AgH contracted as much as AuH, the NR order would have survived.

The wavenumbers follow the force constants. For AuH, $\tilde\nu$ rises from 1600 to 2244 cm⁻¹, a factor of 1.40, and $\sqrt{297.5/151.2}=1.40$. For AgH it rises from 1598 to 1763 cm⁻¹. The reduced masses of the two molecules are both close to the hydrogen mass, so here a larger $k$ also means a higher wavenumber.

CuH shows that "shorter" and "stiffer" are separate statements. In the SR results AuH is 0.08 Å longer than CuH and yet stiffer. In the NR results AgH and AuH differ in length but hardly in stiffness. The first fact alone rules out any rule in which the force constant decreases monotonically with bond length independently of the metal.

### 4. Is orbital contraction the cause?

A measure of orbital contraction that involves no bond is the mean radius $\langle r\rangle$ of the lowest empty s orbital of the closed-shell ion M⁺. Its relativistic change can be set beside the relative change of the bond length:

| Metal | $\langle r\rangle$ NR → SR (Å) | Change of $\langle r\rangle$ | Change of bond length |
|---|---|---|---|
| Cu | 1.397 → 1.374 | −1.6 % | −1.4 % |
| Ag | 1.561 → 1.498 | −4.1 % | −4.1 % |
| Au | 1.598 → 1.402 | −12.3 % | −11.4 % |

The last column is $\delta r/r_{NR}$; for gold it is $-0.198/1.737=-11.4$ %. The two contractions follow the same trend from Cu to Au. Their near equality belongs to this measure: the occupied s orbital of the neutral, spin-averaged atom contracts by 2.0, 5.1 and 14.9 %. The tabulated radii move by up to 0.001 Å in a wider basis. A parallel between two responses to one perturbation does not yet make either the cause of the other, so the response has to be examined.

Connect the two Hamiltonians by

$$h(\lambda)=h_{NR}+\lambda\,\Delta h,\qquad \Delta h=h_{SR}-h_{NR}.$$

Let $u$ be a set of independent parameters of the occupied orbitals, with orthonormality built in, and $\mathcal E(u,R,\lambda)$ the energy functional. At self-consistency $\mathcal E_u=0$, where subscripts denote partial derivatives; this fixes $u(R,\lambda)$. The minimised energy $E(R,\lambda)$ obeys

$$\frac{\partial E}{\partial\lambda}=\mathcal E_\lambda+\mathcal E_u\frac{\partial u}{\partial\lambda}=\mathcal E_\lambda=\mathrm{tr}(D\,\Delta h),$$

where the trace includes the factors $g_m$. The equilibrium distance satisfies $E_R(r(\lambda),\lambda)=0$. Differentiating this with respect to $\lambda$,

$$E_{RR}\frac{dr}{d\lambda}+E_{R\lambda}=0 ,$$

and therefore

$$\left.\frac{dr}{d\lambda}\right|_{0}=-\frac{1}{k_{NR}}\left.\frac{d}{dR}\mathrm{tr}\left(D_{NR}\,\Delta h\right)\right|_{r_{NR}} .$$

The right-hand side contains NR density matrices alone. They change with $R$, but they have not responded to relativity.

For AuH the slope is $+0.02345$ hartree/bohr and $k_{NR}=0.09712$ hartree/bohr². With 1 bohr = 0.5292 Å,

$$\left.\frac{dr}{d\lambda}\right|_0=-\frac{0.02345}{0.09712}\ \text{bohr}=-0.2415\ \text{bohr}=-0.128\ \text{Å}.$$

The positive slope means that the relativistic energy evaluated with NR orbitals falls as the atoms approach. As a test of the formula, AuH was re-optimised self-consistently at $\lambda=\pm0.05$. The central difference of the two distances gives $-0.128$ Å as well.

Extended linearly to $\lambda=1$, this is $0.1278/0.1983=64$ % of the full shortening. The remaining 0.07 Å is the nonlinear part of $r(\lambda)$. Differentiating $E_R(r(\lambda),\lambda)=0$ twice gives $E_{RR}\,r''=-(E_{R\lambda\lambda}+2E_{RR\lambda}\,r'+E_{RRR}\,r'^2)$. Since $\mathcal E$ is linear in $\lambda$, $E_{\lambda\lambda}=\mathcal E_{\lambda u}\,\partial u/\partial\lambda$, so the first term comes from the relativistic relaxation of the orbitals, while the other two describe the changing curvature of the energy along the path. The remainder contains all three, together with the higher orders in $\lambda$, and its size refers to the linear path $h(\lambda)$ chosen here. These parts were not separated, so it must not be read as "the share of orbital contraction".

Nor does the 64 % prove that orbital contraction is irrelevant. The mixed derivative can be written in two ways:

$$E_{R\lambda}=\mathcal E_{R\lambda}+\mathcal E_{\lambda u}\frac{\partial u}{\partial R}=\mathcal E_{R\lambda}+\mathcal E_{Ru}\frac{\partial u}{\partial\lambda}.$$

The first form differentiates $\mathcal E_\lambda$ along $R$ and is the one evaluated above. The second differentiates $E_R=\mathcal E_R$ along $\lambda$. To see that they agree, differentiate $\mathcal E_u=0$:

$$\frac{\partial u}{\partial R}=-\mathcal E_{uu}^{-1}\mathcal E_{uR},\qquad \frac{\partial u}{\partial\lambda}=-\mathcal E_{uu}^{-1}\mathcal E_{u\lambda}.$$

Both second terms then equal $-\mathcal E_{\lambda u}\mathcal E_{uu}^{-1}\mathcal E_{uR}$, because $\mathcal E_{uu}$ is symmetric.

In the first reading, unrelaxed orbitals acquire an additional energy that depends on the distance. In the second, relativity changes the orbitals, and the changed orbitals alter the force between the atoms; this describes the second term. The term $\mathcal E_{R\lambda}$ is common to both forms and involves no orbital response. Its share was not computed and depends on how $u$ is defined as the nuclei move. The second term is one number with two descriptions, and the size of the total cannot decide between them.

The supported statement is that the relativistic change of the Hamiltonian shortens and stiffens the bond, and that it also contracts the valence s orbital. At first order the bond shortening can be *calculated* without contracted orbitals. The calculation does not single out orbital contraction as a separate, prior cause.

### Range of the result

These are PBE results in a finite basis, not measured values. The scalar treatment omits spin–orbit coupling. Its expectation value vanishes in a closed-shell singlet, where each spatial orbital carries both spins equally, so its effect on the energy starts at second order; that effect was not computed. Relativistic corrections to the electron repulsion and to the functional, and the finite size of the nuclei, are also left out. The reversal is established within this model, and the size of the omitted effects would have to be found by including them. The complete set of values is in the numerical output.

## Table of computed values

```
Au(78+) 1s level, NR basis result: -3120.49 hartree
Au(78+) 1s level, SR basis result: -3432.82 hartree
Au(78+) 1s level, Dirac formula: -3434.59 hartree
thinned-basis AuH, Coulomb gap at 1.50, 1.80 A: -4.1e-05, -4.7e-05 hartree
thinned-basis AuH, exchange-correlation gap at 1.50, 1.80 A: -8.2e-04, -8.2e-04 hartree
thinned-basis AuH, one-electron gap at 1.50, 1.80 A: -9.9e-06, -9.9e-06 hartree
thinned-basis AuH, largest total-energy gap: 8.8e-04 hartree
E(1.80 A)-E(1.50 A), axial solver: 0.115267 hartree
E(1.80 A)-E(1.50 A), 3D reference: 0.115274 hartree
Cu+ empty s orbital <r>: NR 1.397, SR 1.374 angstrom, change -1.6 %
Ag+ empty s orbital <r>: NR 1.561, SR 1.498 angstrom, change -4.1 %
Au+ empty s orbital <r>: NR 1.598, SR 1.402 angstrom, change -12.3 %
CuH NR: r = 1.4768 angstrom, k = 215.5 N/m, wavenumber = 1920 cm^-1
CuH SR: r = 1.4560 angstrom, k = 231.3 N/m, wavenumber = 1989 cm^-1
CuH SR-NR: dr = -0.0208 angstrom, dk = 15.8 N/m
AgH NR: r = 1.6891 angstrom, k = 150.2 N/m, wavenumber = 1598 cm^-1
AgH SR: r = 1.6197 angstrom, k = 182.8 N/m, wavenumber = 1763 cm^-1
AgH SR-NR: dr = -0.0694 angstrom, dk = 32.7 N/m
AuH NR: r = 1.7367 angstrom, k = 151.2 N/m, wavenumber = 1600 cm^-1
AuH SR: r = 1.5383 angstrom, k = 297.5 N/m, wavenumber = 2244 cm^-1
AuH SR-NR: dr = -0.1983 angstrom, dk = 146.2 N/m
AuH-AgH NR: r gap = 0.0476 angstrom, k gap = 1.0 N/m
AuH-AgH SR: r gap = -0.0813 angstrom, k gap = 114.6 N/m
AuH slope of <h_SR-h_NR> at NR minimum: 0.02345 hartree/bohr
AuH NR force constant: 0.09712 hartree/bohr^2
AuH dr/dlam from NR orbitals: -0.1278 angstrom
AuH dr/dlam re-optimised, lam = +-0.05: -0.1278 angstrom
```
